# Gauge-origin-independent donor energies from Gaussians with London phases: test program

```python
# RESULT UNDER TEST
# An electron in an ellipsoidal valley, H = sum_i (p_i + A_i)^2/(2 m_i) - sum_D 1/(eps |r-D|),
# A(r) = G (r - O), has finite-basis energies independent of the gauge origin O when every
# Gaussian at centre R carries the London phase exp(-i A(R).r). Plain Gaussians fail: a
# one-centre, one-parity basis is raised by delta.M^-1.delta/2 with delta = A(R).
# Internal units: length a* = eps/m_t bohr, energy Ha* = m_t/eps^2 hartree,
# field B* = hbar/(e a*^2). gamma = m_t/m_l; the valley axis is z.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, lpmv

m_t, m_l, eps = 0.19, 0.92, 11.7          # rough typical silicon values
binding_rough = 54.0                      # meV, rough size for arsenic in silicon
core_radius_nm = 0.5                      # range of the model central-cell well
length = eps / m_t * sc.physical_constants['Bohr radius'][0] * 1e9
energy = m_t / eps**2 * sc.physical_constants['Hartree energy in eV'][0] * 1e3
field_unit = sc.hbar / (sc.e * (length * 1e-9)**2)
gamma = m_t / m_l
inverse_mass = np.array([1.0, 1.0, gamma])
core_exponent = (length / core_radius_nm)**2

node4, weight4 = np.polynomial.hermite.hermgauss(4)
node3, weight3 = np.polynomial.hermite.hermgauss(3)
leg_t, leg_w = np.polynomial.legendre.leggauss(40)
leg_t, leg_w = 0.5 * (leg_t + 1), 0.5 * leg_w


def symmetric_gauge(B):
    bx, by, bz = B
    return 0.5 * np.array([[0, -bz, by], [bz, 0, -bx], [-by, bx, 0]], float)


def monomial(x, n):
    return np.where(n == 0, 1.0, np.where(n == 1, x, x * x))


def monomial_slope(x, n):
    return np.where(n == 0, 0.0, np.where(n == 1, 1.0, 2 * x))


def on_grid(v, axis):
    shape = [len(v), 1, 1, 1]
    shape[axis + 1] = v.shape[1]
    return v.reshape(shape)


def matrices(basis, G, origin, donors, london=True):
    """Overlap, kinetic, Coulomb and core-well matrices (raw, not normalized)."""
    R, w, n = basis
    size = len(R)
    k = (R - origin) @ G.T if london else np.zeros_like(R)
    a, b = np.triu_indices(size)
    p = w[a] + w[b]
    lin = w[a] * R[a] + w[b] * R[b] + 0.5j * (k[a] - k[b])
    const = -(w[a] * R[a]**2 + w[b] * R[b]**2)
    na, nb = n[a][:, :, None], n[b][:, :, None]
    Ra, Rb = R[a][:, :, None], R[b][:, :, None]

    # complex-centred Gauss-Hermite points: exact for polynomial times Gaussian
    x = (lin / p)[:, :, None] + node4 / np.sqrt(p)[:, :, None]
    pref = np.prod(np.exp(lin**2 / p + const) / np.sqrt(p), axis=1)
    fa, fb = monomial(x - Ra, na), monomial(x - Rb, nb)
    ga = monomial_slope(x - Ra, na) - 2 * w[a][:, :, None] * (x - Ra) * fa
    gb = monomial_slope(x - Rb, nb) - 2 * w[b][:, :, None] * (x - Rb) * fb
    overlap = pref * np.prod((fa * fb) @ weight4, axis=1)
    cube = np.einsum('i,j,k->ijk', weight4, weight4, weight4)
    kinetic = np.zeros(len(a), complex)
    for i in range(3):
        A = sum(G[i, j] * on_grid(x[:, j] - origin[j], j) for j in range(3))
        j1, j2 = [j for j in range(3) if j != i]
        rest = on_grid(fa[:, j1] * fb[:, j1], j1) * on_grid(fa[:, j2] * fb[:, j2], j2)
        ka, kb = k[a, i].reshape(-1, 1, 1, 1), k[b, i].reshape(-1, 1, 1, 1)
        left = 1j * on_grid(ga[:, i], i) + (A - ka) * on_grid(fa[:, i], i)
        right = -1j * on_grid(gb[:, i], i) + (A - kb) * on_grid(fb[:, i], i)
        kinetic += 0.5 * inverse_mass[i] * np.sum(cube * rest * left * right, axis=(1, 2, 3))
    kinetic *= pref

    coulomb = np.zeros(len(a), complex)
    core = np.zeros(len(a), complex)
    mean_p = np.prod(p, axis=1)**(1 / 3)
    for C in donors:
        lin_c = lin - p * C
        const_c = const + 2 * lin * C - p * C**2
        shift_a, shift_b = (C - R[a])[:, :, None], (C - R[b])[:, :, None]

        def gaussian_well(u2):
            q = p + u2
            y = (lin_c / q)[:, :, None] + node3 / np.sqrt(q)[:, :, None]
            poly = monomial(y + shift_a, na) * monomial(y + shift_b, nb)
            return np.prod(np.exp(lin_c**2 / q + const_c) / np.sqrt(q) * (poly @ weight3), axis=1)

        for t, wt in zip(leg_t, leg_w):
            u2 = (mean_p * t * t / (1 - t * t))[:, None]
            jacobian = np.sqrt(mean_p) * (1 - t * t)**-1.5
            coulomb -= 2 / np.sqrt(np.pi) * wt * jacobian * gaussian_well(u2)
        core -= gaussian_well(core_exponent)

    def full(v):
        M = np.zeros((size, size), complex)
        M[b, a] = v.conj()
        M[a, b] = v
        return M
    return full(overlap), full(kinetic), full(coulomb), full(core)


def levels(S, H, T=None):
    """Eigenvalues after removal of nearly dependent combinations."""
    if T is not None:
        S, H = T.conj().T @ S @ T, T.conj().T @ H @ T
    scale = 1 / np.sqrt(np.diag(S).real)
    S, H = S * np.outer(scale, scale), H * np.outer(scale, scale)
    s, U = eigh(S)
    X = U[:, s > 1e-7] / np.sqrt(s[s > 1e-7])
    return np.linalg.eigvalsh(X.conj().T @ H @ X)


def make_basis(centres):
    """s, p and d Gaussians; (transverse, longitudinal) exponents = (a, aspect*a)."""
    a = 0.02 * 3.0**np.arange(8)
    unit = np.eye(3, dtype=int)
    shells = [([np.zeros(3, int)], a, (1.5, 3.0, 6.0)),
              (list(unit), a[:6], (2.0, 5.0)),
              ([unit[i] + unit[j] for i in range(3) for j in range(i, 3)], a[1:6], (3.0,))]
    R, w, n = [], [], []
    for c in centres:
        for powers, exponents, aspects in shells:
            for power in powers:
                for e in exponents:
                    for aspect in aspects:
                        R.append(c)
                        w.append([e, e, aspect * e])
                        n.append(power)
    return np.array(R, float), np.array(w), np.array(n)


def slater_level(m, l_first, b, decay):
    """Independent road: lowest level from exponential radial functions times P_l^m."""
    r, wr = np.polynomial.legendre.leggauss(240)
    r, wr = 45 / decay * (r + 1), 45 / decay * wr
    c, wc = np.polynomial.legendre.leggauss(48)
    sn, s, mm = np.sqrt(1 - c * c), decay * r, abs(m)
    W = np.outer(wr * r * r, wc).ravel()
    rho, rad = np.outer(r, sn).ravel(), np.outer(r, np.ones_like(c)).ravel()
    F, Drho, Dz = [], [], []
    for l in range(l_first, 14, 2):
        P = lpmv(mm, l, c)
        dP = (l * c * P - (l + mm) * lpmv(mm, max(l - 1, 0), c)) / sn
        for q in range(12):
            env = s**l * np.exp(-s)
            Q = env * eval_genlaguerre(q, 2 * l + 2, 2 * s)
            dL = -2 * eval_genlaguerre(q - 1, 2 * l + 3, 2 * s) if q > 0 else 0 * s
            dQ = decay * (Q * (l / s - 1) + env * dL)
            f, dr, dt = np.outer(Q, P), np.outer(dQ, P), np.outer(Q / r, dP)
            norm = 1 / np.sqrt(np.sum(W * f.ravel()**2))
            F.append(norm * f.ravel())
            Drho.append(norm * (sn * dr + c * dt).ravel())
            Dz.append(norm * (c * dr - sn * dt).ravel())
    F, Drho, Dz = np.array(F), np.array(Drho), np.array(Dz)
    local = 0.5 * m * m / rho**2 + 0.5 * m * b + b * b * rho**2 / 8 - 1 / rad
    H = 0.5 * (Drho * W) @ Drho.T + 0.5 * gamma * (Dz * W) @ Dz.T + (F * W * local) @ F.T
    return levels((F * W) @ F.T, H)[0]


# ---- matrix elements against brute-force integration from the definition ----
trial = (np.array([[-0.7, 0.3, 0.2], [0.9, -0.4, 0.1]]),
         np.array([[0.5, 0.5, 1.0], [0.6, 0.6, 0.9]]), np.array([[1, 0, 0], [0, 1, 1]]))
G_tilt = symmetric_gauge([0.2, -0.1, 0.4])
O_tilt, D_tilt = np.array([3.0, -2.0, 1.0]), np.array([0.2, 0.0, -0.1])
S2, T2, V2, _ = matrices(trial, G_tilt, O_tilt, [D_tilt])


def trial_value(j, pts):
    R, w, n = (q[j] for q in trial)
    phase = G_tilt @ (R - O_tilt)
    out = np.exp(-1j * sum(phase[i] * pts[i] for i in range(3)))
    for i in range(3):
        out = out * (pts[i] - R[i])**n[i] * np.exp(-w[i] * (pts[i] - R[i])**2)
    return out


grid = -10 + 20 / 64 * np.arange(64)
pts = np.meshgrid(grid, grid, grid, indexing='ij')
wave = 2 * np.pi * np.fft.fftfreq(64, 20 / 64)
psi = [trial_value(j, pts) for j in (0, 1)]
brute_S = np.sum(psi[0].conj() * psi[1]) * (20 / 64)**3
brute_T = 0
for i in range(3):
    A_i = sum(G_tilt[i, j] * (pts[j] - O_tilt[j]) for j in range(3))
    kk = wave.reshape([-1 if j == i else 1 for j in range(3)])
    pi_psi = [np.fft.ifft(kk * np.fft.fft(f, axis=i), axis=i) + A_i * f for f in psi]
    brute_T += 0.5 * inverse_mass[i] * np.sum(pi_psi[0].conj() * pi_psi[1]) * (20 / 64)**3
rr, wr = np.polynomial.legendre.leggauss(60)
rr, wr = 4.5 * (rr + 1), 4.5 * wr
cc, wc = np.polynomial.legendre.leggauss(40)
ph = 2 * np.pi * np.arange(40) / 40
r3, c3, p3 = np.meshgrid(rr, cc, ph, indexing='ij')
s3 = np.sqrt(1 - c3**2)
ball = [D_tilt[0] + r3 * s3 * np.cos(p3), D_tilt[1] + r3 * s3 * np.sin(p3), D_tilt[2] + r3 * c3]
dens = trial_value(0, ball).conj() * trial_value(1, ball) * r3
brute_V = -np.einsum('ijk,i,j->', dens, wr, wc) * 2 * np.pi / 40
element_error = max(abs(brute_S - S2[0, 1]), abs(brute_T - T2[0, 1]), abs(brute_V - V2[0, 1]))
assert element_error < 1e-7

# ---- one donor ----
zero = np.zeros(3)
one = make_basis([zero])
powers = one[2]
rank = powers.sum(axis=1)
eye = np.eye(len(rank), dtype=complex)
shell = [eye[:, rank <= l] for l in range(3)]
px, py, pz = (eye[:, (rank == 1) & (powers[:, i] == 1)] for i in range(3))
names = ['1s', '2p0', '2p-', '2p+']


def four_levels(M):
    H = M[1] + M[2]
    return np.array([levels(M[0], H)[0], levels(M[0], H, pz)[0],
                     levels(M[0], H, px - 1j * py)[0], levels(M[0], H, px + 1j * py)[0]])


B_tesla = 10.0
b = B_tesla / field_unit
G = symmetric_gauge([0, 0, b])
M0 = matrices(one, 0 * G, zero, [zero])
M5 = matrices(one, 0.5 * G, zero, [zero])
M10 = matrices(one, G, zero, [zero])
L0, L5, L10 = four_levels(M0), four_levels(M5), four_levels(M10)
reference = np.array([slater_level(0, 0, b, 1.3), slater_level(0, 1, b, 1.0),
                      slater_level(-1, 1, b, 0.7), slater_level(1, 1, b, 0.7)])
reference_zero = slater_level(0, 0, 0.0, 1.3)
assert np.max(np.abs(L10 - reference)) < 3e-3       # both basis sets are finite; about 0.1 meV
dia, dia_ref = L10[0] - L0[0], reference[0] - reference_zero
assert abs(dia / dia_ref - 1) < 0.05
assert abs(L10[3] - L10[2] - b) < 1e-6

far = np.array([80.0, 60.0, 0.0]) / length
Mfar = matrices(one, G, far, [zero])
london_change = np.max(np.abs(four_levels(Mfar) - L10))
assert london_change < 1e-6

E_shell = [levels(M10[0], M10[1] + M10[2], T)[0] for T in shell]
displacements = [5.0, 10.0, 20.0, 40.0]
plain_error = []
for d_nm in displacements:
    d = d_nm / length
    Mp = matrices(one, G, np.array([d, 0, 0]), [zero], london=False)
    E = [levels(Mp[0], Mp[1] + Mp[2], T)[0] for T in shell]
    assert abs(E[0] - E_shell[0] - (b * d)**2 / 8) < 1e-6
    assert E[0] > E[1] > E[2] - 1e-6
    plain_error.append([E[l] - E_shell[l] for l in range(3)])
plain_error = np.array(plain_error)
assert plain_error[2, 1] < 0.5 * plain_error[2, 0]
assert plain_error[3, 2] > 100 * london_change

# ---- a change of G is not a change of origin: Landau gauge A = (-B y, 0, 0) ----
G_landau = np.array([[0, -b, 0], [0, 0, 0], [0, 0, 0]])
ML = matrices(one, G_landau, zero, [zero])
landau = [levels(ML[0], ML[1] + ML[2], T)[0] for T in shell]
E0_s = levels(M0[0], M0[1] + M0[2], shell[0])[0]
dia_s, dia_s_landau = E_shell[0] - E0_s, landau[0] - E0_s
assert abs(dia_s_landau / dia_s - 2) < 0.1
assert landau[2] - E_shell[2] < 0.5 * (landau[0] - E_shell[0])

# ---- central cell and valley orientation ----
def ground(M, depth):
    return levels(M[0], M[1] + M[2] + depth * M[3])[0]


depth = brentq(lambda v: ground(M0, v) + binding_rough / energy, 0.0, 80.0, xtol=1e-8)
Mx = matrices(one, symmetric_gauge([b, 0, 0]), zero, [zero])
dia_across = ground(Mx, 0) - ground(M0, 0)
dia_core = ground(M10, depth) - ground(M0, depth)
dia_core_across = ground(Mx, depth) - ground(M0, depth)
dia_six = (2 * dia_core + 4 * dia_core_across) / 6

# ---- one electron on two donors, separated across the field ----
R_nm = 20.0
R = R_nm / length
donors = [np.array([-R / 2, 0, 0]), np.array([R / 2, 0, 0])]
two = make_basis(donors)
rank2 = two[2].sum(axis=1)
eye2 = np.eye(len(rank2), dtype=complex)
shell2 = [eye2[:, rank2 <= l] for l in range(3)]


def pair_levels(M, depth=0.0):
    return np.array([levels(M[0], M[1] + M[2] + depth * M[3], T)[:2] for T in shell2])


P0 = matrices(two, 0 * G, zero, donors)
P10 = matrices(two, G, zero, donors)
pair_zero, pair_mid = pair_levels(P0), pair_levels(P10)
pair_far = pair_levels(matrices(two, G, far, donors))
plain_mid = pair_levels(matrices(two, G, zero, donors, london=False))
plain_left = pair_levels(matrices(two, G, donors[0], donors, london=False))
pair_change = np.max(np.abs(pair_far - pair_mid))
assert pair_change < 1e-6
pair_gap = plain_mid[:, 0] - pair_mid[:, 0]
pair_estimate = (b * R)**2 / 32
assert abs(pair_gap[0] / pair_estimate - 1) < 0.10
assert abs(pair_gap[1]) < 0.5 * pair_gap[0] and abs(pair_gap[2]) < 0.5 * pair_gap[0]
assert np.max(np.abs(plain_left[:, 0] - plain_mid[:, 0])) > 100 * pair_change
split0 = pair_zero[:, 1] - pair_zero[:, 0]
split10 = pair_mid[:, 1] - pair_mid[:, 0]
core_pair = pair_levels(P0, depth)[2]
split_core = core_pair[1] - core_pair[0]

# ---- output ----
def row(v, digits=3):
    return '  '.join(f'{q * energy:.{digits}f}' for q in v)


print(f'inputs: m_t = {m_t} m_e, m_l = {m_l} m_e, permittivity = {eps}, gamma = {gamma:.4f}')
print(f'units: a* = {length:.4f} nm, Ha* = {energy:.3f} meV, B* = {field_unit:.2f} T')
print(f'field {B_tesla} T: b = {b:.5f}, cyclotron energy = {b * energy:.3f} meV')
print(f'magnetic length = {length / np.sqrt(b):.2f} nm')
print(f'basis: {len(rank)} functions per donor; s {sum(rank == 0)}, p {sum(rank == 1)}, d {sum(rank == 2)}')
print(f'largest matrix-element error against brute force = {element_error:.1e} (scaled)')
print('levels in meV, order:', ', '.join(names))
print('  0 T London:', row(L0))
print('  5 T London:', row(L5))
print(' 10 T London:', row(L10))
print(' 10 T exponential-function reference:', row(reference))
print(f'1s shift 0 to 10 T: London {dia * energy:.4f}, reference {dia_ref * energy:.4f} meV')
print(f'2p+ minus 2p- at 10 T = {(L10[3] - L10[2]) * energy:.4f} meV')
print(f'London, origin moved 100 nm: largest level change = {london_change * energy:.1e} meV')
print('1s at 10 T, origin on donor, bases s, sp, spd:', row(E_shell, 4), 'meV')
print('false 1s shift of plain basis in meV (s, sp, spd; then formula for s):')
for d_nm, err in zip(displacements, plain_error):
    print(f'  origin {d_nm:.0f} nm away:', row(err, 4), f' | {(b * d_nm / length)**2 / 8 * energy:.4f}')
print(f'Landau gauge, s basis: 1s shift {dia_s_landau * energy:.4f}, symmetric {dia_s * energy:.4f} meV')
print(f'Landau minus symmetric: s {(landau[0] - E_shell[0]) * energy:.4f}, spd {(landau[2] - E_shell[2]) * energy:.4f} meV')
print(f'pair: separation {R_nm} nm; ground level without ion-ion repulsion; bases s, sp, spd')
print('  London 0 T:', row(pair_zero[:, 0], 4), 'meV')
print('  London 10 T:', row(pair_mid[:, 0], 4), 'meV')
print(f'  London, origin moved 100 nm: largest change = {pair_change * energy:.1e} meV')
print('  plain 10 T, origin midway:', row(plain_mid[:, 0], 4), 'meV')
print('  plain 10 T, origin on one donor:', row(plain_left[:, 0], 4), 'meV')
print('  plain midway minus London:', row(pair_gap, 4), 'meV')
print(f'  estimate of this error for s = {pair_estimate * energy:.4f} meV')
print('  tunnel splitting 0 T, London:', row(split0, 4), 'meV')
print('  tunnel splitting 10 T, London:', row(split10, 4), 'meV')
print('  tunnel splitting 10 T, plain midway:', row(plain_mid[:, 1] - plain_mid[:, 0], 4), 'meV')
print('  tunnel splitting 10 T, plain on one donor:', row(plain_left[:, 1] - plain_left[:, 0], 4), 'meV')
print('neglected effects:')
print(f'  central cell: rough binding {binding_rough:.0f} meV, model {-L0[0] * energy:.1f} meV')
print(f'  fitted well: range {core_radius_nm} nm, depth {depth * energy / 1e3:.3f} eV')
print(f'  1s shift at 10 T with well: {dia_core * energy:.4f} meV')
print(f'  1s shift, field across valley axis: {dia_across * energy:.4f}, with well {dia_core_across * energy:.4f} meV')
print(f'  six-valley mean shift with well: {dia_six * energy:.4f} meV')
print(f'  pair tunnel splitting with well, 0 T: {split_core * energy:.5f} meV')
zeeman = 2 * sc.physical_constants['Bohr magneton in eV/T'][0] * B_tesla * 1e3
print(f'  spin Zeeman splitting for g = 2 at 10 T: {zeeman:.3f} meV')
print(f'  thermal energy at 4.2 K: {sc.k * 4.2 / sc.e * 1e3:.3f} meV')
stray = split0[2] * energy * 1e-3 / (R_nm * 1e-7)
print(f'  stray field that detunes the pair by its 0 T splitting without well: {stray:.1f} V/cm')
print(f'  cube root of the volume per donor at 1e15 cm^-3: {1e7 * 1e15**(-1 / 3):.0f} nm')
print('checks complete')
```

Output:

```
inputs: m_t = 0.19 m_e, m_l = 0.92 m_e, permittivity = 11.7, gamma = 0.2065
units: a* = 3.2586 nm, Ha* = 37.769 meV, B* = 61.99 T
field 10.0 T: b = 0.16132, cyclotron energy = 6.093 meV
magnetic length = 8.11 nm
basis: 90 functions per donor; s 24, p 36, d 30
largest matrix-element error against brute force = 5.7e-16 (scaled)
levels in meV, order: 1s, 2p0, 2p-, 2p+
  0 T London: -29.639  -10.909  -6.064  -6.064
  5 T London: -29.604  -10.788  -7.110  -4.063
 10 T London: -29.500  -10.453  -7.493  -1.400
 10 T exponential-function reference: -29.475  -10.459  -7.501  -1.408
1s shift 0 to 10 T: London 0.1391, reference 0.1400 meV
2p+ minus 2p- at 10 T = 6.0930 meV
London, origin moved 100 nm: largest level change = 1.4e-13 meV
1s at 10 T, origin on donor, bases s, sp, spd: -29.4991  -29.4991  -29.5000 meV
false 1s shift of plain basis in meV (s, sp, spd; then formula for s):
  origin 5 nm away: 0.2893  0.0015  0.0003  | 0.2893
  origin 10 nm away: 1.1571  0.0200  0.0013  | 1.1571
  origin 20 nm away: 4.6285  0.2656  0.0182  | 4.6285
  origin 40 nm away: 18.5139  2.8198  0.4557  | 18.5139
Landau gauge, s basis: 1s shift 0.2758, symmetric 0.1392 meV
Landau minus symmetric: s 0.1366, spd 0.0017 meV
pair: separation 20.0 nm; ground level without ion-ion repulsion; bases s, sp, spd
  London 0 T: -35.9311  -35.9603  -35.9625 meV
  London 10 T: -35.7671  -35.7949  -35.7972 meV
  London, origin moved 100 nm: largest change = 6.8e-13 meV
  plain 10 T, origin midway: -34.6403  -35.7650  -35.7957 meV
  plain 10 T, origin on one donor: -35.6893  -35.7317  -35.7874 meV
  plain midway minus London: 1.1268  0.0299  0.0015 meV
  estimate of this error for s = 1.1571 meV
  tunnel splitting 0 T, London: 0.2078  0.2259  0.2272 meV
  tunnel splitting 10 T, London: 0.1609  0.1760  0.1772 meV
  tunnel splitting 10 T, plain midway: 0.2146  0.1652  0.1775 meV
  tunnel splitting 10 T, plain on one donor: 4.6240  0.3076  0.1780 meV
neglected effects:
  central cell: rough binding 54 meV, model 29.6 meV
  fitted well: range 0.5 nm, depth 0.688 eV
  1s shift at 10 T with well: 0.0532 meV
  1s shift, field across valley axis: 0.0343, with well 0.0125 meV
  six-valley mean shift with well: 0.0260 meV
  pair tunnel splitting with well, 0 T: 0.01362 meV
  spin Zeeman splitting for g = 2 at 10 T: 1.158 meV
  thermal energy at 4.2 K: 0.362 meV
  stray field that detunes the pair by its 0 T splitting without well: 113.6 V/cm
  cube root of the volume per donor at 1e15 cm^-3: 100 nm
checks complete
```
